\section*{Misfit dislocation spacing in relaxed Ge on Si(001): edge versus 60-degree}

\section{Question}

I am stuck on an exercise about a germanium film on Si(001). The film is fully relaxed by two orthogonal arrays of misfit dislocations, with lines along $[110]$ and $[1\bar10]$. I have to show that each array needs a spacing near 9.6 nm if its dislocations are pure edge, but only 4.8 nm if they are 60-degree dislocations.

I took the misfit, about 4.18\%, and the length of the Burgers vector in silicon, $a/\sqrt2=0.384$ nm, and divided one by the other. That gives 9.2 nm, not 9.6 nm. It also gives the same answer for both types, since both have Burgers vectors of the form $\frac a2\langle110\rangle$ with the same length. Where does the factor of two come from, and what is wrong with my 9.2 nm? And if there are two arrays, why don't they share the misfit, so that each could have twice the spacing?

\section{Answer}

There are two separate faults in the estimate. The length of the Burgers vector has to be replaced by its component in the direction being relaxed, which produces the factor of two. The vector must also be measured in the right crystal, which is germanium when the misfit is defined relative to silicon. This moves 9.2 nm to 9.6 nm. Counting atomic planes settles both points without any elasticity.

\subsection{Resolving the Burgers vectors}

Let $a_s$ and $a_f$ be the cubic lattice parameters of the Si substrate and the Ge film, and define the misfit relative to silicon,
\begin{equation}
f=\frac{a_f-a_s}{a_s}.
\end{equation}
Take the array whose lines run along $[110]$. Three perpendicular unit vectors are useful:
\begin{equation}
\mathbf l=\frac{[110]}{\sqrt2},\qquad
\mathbf e=\frac{[1\bar10]}{\sqrt2},\qquad
\mathbf n=[001].
\end{equation}
They point along the line, across the line within the interface, and normal to the interface. This array can relax the film along $\mathbf e$.

A pure-edge dislocation has $\mathbf b$ perpendicular to its line. Here that is $\mathbf b_{90}=\frac a2[1\bar10]$, which lies entirely along $\mathbf e$:
\begin{equation}
\mathbf b_{90}\cdot\mathbf e=\frac a2\,\frac{1+1}{\sqrt2}=\frac{a}{\sqrt2}.
\end{equation}
A representative 60-degree vector is $\mathbf b_{60}=\frac a2[101]$. Its length is also $a/\sqrt2$, and its angle $\theta$ to the line follows from
\begin{equation}
\cos\theta=\frac{\mathbf b_{60}\cdot\mathbf l}{|\mathbf b_{60}|}
=\frac{a/(2\sqrt2)}{a/\sqrt2}=\frac12 .
\end{equation}
Its three components are
\begin{equation}
\mathbf b_{60}\cdot\mathbf e=\frac{a}{2\sqrt2},\qquad
\mathbf b_{60}\cdot\mathbf n=\frac a2,\qquad
\mathbf b_{60}\cdot\mathbf l=\frac{a}{2\sqrt2}.
\end{equation}
The squares add up to $a^2(\frac18+\frac14+\frac18)=a^2/2$, as they must. The vector is as long as the edge vector, but only half of that length points in the useful direction. The rest is a step normal to the interface and a screw part along the line.

\subsection{Counting the planes that end at a dislocation}

The relevant planes are perpendicular to $\mathbf e$. In a face-centred cubic lattice they are the $(2\bar20)$ planes, described by
\begin{equation}
\mathbf g=\frac1a(2,-2,0),\qquad |\mathbf g|=\frac{2\sqrt2}{a},\qquad
\frac1{|\mathbf g|}=\frac{a}{2\sqrt2}.
\end{equation}
Successive planes satisfy $\mathbf g\cdot\mathbf r=$ integer, so $1/|\mathbf g|$ is their spacing. A circuit around a dislocation fails to close by $\mathbf b$ when it is redrawn in a perfect crystal. The numbers of planes crossed above and below the line therefore differ by $m=|\mathbf g\cdot\mathbf b|$. For the two types,
\begin{align}
m_{90}&=\frac1a(2,-2,0)\cdot\frac a2(1,-1,0)=\frac{2+2}{2}=2,\\
m_{60}&=\frac1a(2,-2,0)\cdot\frac a2(1,0,1)=\frac22=1 .
\end{align}
An edge dislocation ends two planes and a 60-degree dislocation ends one. Ending a single plane is possible although the lattice repeat along $\mathbf e$ is $a/\sqrt2$, two plane spacings. Neighbouring planes are shifted relative to each other, and the normal and screw parts of $\mathbf b_{60}$ supply that shift.

\subsection{The spacing}

Ge has the larger lattice parameter, so a given length of interface holds fewer Ge planes than Si planes. In the fully relaxed state both crystals have their own natural spacing. Let $S$ be the mean distance between dislocations, all with relieving components of the same sign. Over the length $S$ the surplus of Si planes must equal the number ended by one dislocation:
\begin{equation}
S\,\frac{2\sqrt2}{a_s}-S\,\frac{2\sqrt2}{a_f}=m .
\end{equation}
Putting the left side over a common denominator gives
\begin{equation}
2\sqrt2\,S\,\frac{a_f-a_s}{a_sa_f}=m
\quad\Longrightarrow\quad
S=\frac{m\,a_sa_f}{2\sqrt2\,(a_f-a_s)} .
\label{eq:S}
\end{equation}
This is an average. Real lines need not be equally spaced, and each surplus plane has to sit at an actual plane position.

Now put in $a_s=0.5431$ nm. Your misfit of 4.18\% then gives $a_f=1.0418\,a_s=0.5658$ nm. For edge dislocations, $m=2$ and
\begin{equation}
S_{90}=\frac{0.5431\times0.5658}{\sqrt2\,(0.5658-0.5431)}\ \text{nm}
\approx 9.57\ \text{nm}.
\end{equation}
For 60-degree dislocations, $m=1$ and
\begin{equation}
S_{60}=\tfrac12S_{90}\approx4.79\ \text{nm}.
\end{equation}
These are the 9.6 nm and 4.8 nm of the exercise. One edge spacing contains 24.93 Si repeats of length $a_s/\sqrt2$ and 23.93 Ge repeats of length $a_f/\sqrt2$. The difference is one repeat, or two $(2\bar20)$ planes, and the pattern is close to 25 Si repeats facing 24 Ge repeats.

The same result can be found by brute force. Lay out a row of 400\,000 Si planes, assign each to the nearest Ge plane, and mark every place where two neighbouring Si planes share one Ge plane. With the $(2\bar20)$ spacings, 0.192016 nm and 0.200041 nm, the marks have a mean separation of 4.786 nm. The extra digits are needed because the result depends on the small difference of the two spacings; rounding them to 0.1920 nm and 0.2000 nm gives 4.800 nm. With the full repeats it is 9.573 nm. Both agree with equation~(\ref{eq:S}).

\subsection{Why your estimate gave 9.2 nm}

Equation~(\ref{eq:S}) can be rewritten by using $a_f-a_s=fa_s$:
\begin{equation}
S=\frac{m\,a_sa_f}{2\sqrt2\,fa_s}
=\frac1f\,\frac{m\,a_f}{2\sqrt2}
=\frac{b_e}{f},
\label{eq:bf}
\end{equation}
where $b_e=ma_f/(2\sqrt2)$ is the component along $\mathbf e$ of the Burgers vector \emph{of the film}. With $f$ defined relative to silicon, the vector has to be measured in germanium:
\begin{equation}
S_{90}=\frac{0.4001\ \text{nm}}{0.04179}\approx9.57\ \text{nm},\qquad
S_{60}=\frac{0.2000\ \text{nm}}{0.04179}\approx4.79\ \text{nm}.
\end{equation}
You used 0.3840 nm, the silicon value, and so obtained 9.19 nm. The ratio of the wrong to the right value is $a_s/a_f=1/(1+f)$, an error of about 4\%.

The reason for this pairing is visible in the plane count. Suppose $N$ Si repeats face $N-1$ Ge repeats. Then $S=Na_s/\sqrt2=(N-1)a_f/\sqrt2$, so $a_f/a_s=N/(N-1)$ and $f=1/(N-1)$. Hence $S=(N-1)a_f/\sqrt2=(a_f/\sqrt2)/f$. The silicon vector would be right if the misfit were divided by $a_f$ instead of $a_s$. For small misfit the two choices merge, but at 4\% the difference shows in the second digit.

\subsection{Why the two arrays do not share the misfit}

The film has to expand by $f$ along $\mathbf e$ and also by $f$ along $\mathbf l$, measured from the state in which it matches silicon. These are two separate conditions.

Consider the displacement just above the interface minus that just below, $\Delta\mathbf u$. Let $x$ be the coordinate along $\mathbf e$ and $z$ that along $\mathbf l$. Each line crossed in the $x$ direction changes $\Delta\mathbf u$ by $\mathbf b$, up to a sign convention. A distance $L$ contains $L/S$ lines, so the mean slopes are
\begin{equation}
\left\langle\frac{\partial\,\Delta\mathbf u}{\partial x}\right\rangle=\frac{\mathbf b}{S},
\qquad
\frac{\partial\,\Delta\mathbf u}{\partial z}=0 .
\label{eq:jump}
\end{equation}
The second relation holds because nothing changes along a set of straight, infinite lines. The component of the first relation along $\mathbf e$ is a normal strain $b_e/S=f$, which is equation~(\ref{eq:bf}) again. There is no normal strain along $\mathbf l$, however closely the lines are packed. The other array must supply it, and since the misfit and the plane spacings are the same in that direction, it needs the same $S$. If both spacings were doubled, half of the misfit would remain in both directions, to leading order in $f$.

Equation~(\ref{eq:jump}) also shows what the remaining parts of a 60-degree vector do. The normal part makes $\Delta\mathbf u$ rise along $x$, which tilts the film. The screw part displaces the film along the lines by an amount that grows with $x$, which is a combination of in-plane shear and rotation. Neither part lengthens the film along $\mathbf e$ in linear elasticity.

This can be tested with the displacement fields of isotropic elasticity. I summed 40\,001 parallel dislocations with Poisson ratio 0.27 and compared the distortion three spacings above the array with that three spacings below. The jump in normal strain was 4.179\% both for edge lines at $S_{90}$ and for 60-degree lines at $S_{60}$, equal to the misfit. With the relieving component removed and the other two kept, the jump in normal strain vanished within $10^{-6}$ of the misfit. This confirms that the jump is $b_e/S$ and that only the relieving component contributes. It does not decide between the silicon and germanium vectors, because 0.3840 nm with a spacing of 9.19 nm has the same ratio. That choice rests on the plane count.

\subsection{Two 60-degree lines make one edge line}

The factor of two also appears in a dislocation reaction:
\begin{equation}
\frac a2[101]+\frac a2[0\bar1\bar1]=\frac a2[1\bar10].
\end{equation}
Both vectors on the left are of 60-degree type for a line along $[110]$. Their components along $(\mathbf e,\mathbf n,\mathbf l)$ add as
\begin{equation}
\left(\frac{a}{2\sqrt2},\frac a2,\frac{a}{2\sqrt2}\right)
+\left(\frac{a}{2\sqrt2},-\frac a2,-\frac{a}{2\sqrt2}\right)
=\left(\frac{a}{\sqrt2},0,0\right).
\end{equation}
The relieving parts add, while the tilt and screw parts cancel. If all lines of a 60-degree array combine in such pairs, the number of lines halves, the spacing doubles from 4.79 to 9.57 nm, and the relaxation is unchanged.

The two types differ in how they can move. A dislocation glides in the plane that contains both its line and its Burgers vector, whose normal is along their cross product:
\begin{equation}
[110]\times[101]=[1\bar1\bar1],\qquad
[110]\times[1\bar10]=[00\bar2].
\end{equation}
The 60-degree line has an inclined $\{111\}$ glide plane, the usual slip plane of these crystals, and can reach the interface from the film surface by glide. The glide plane of the edge line is the interface plane itself, so it cannot arrive from the surface in that way. The reaction above is one way to form it at the interface.

The cancellation of tilt matters for the 60-degree result. If every line had the same normal component, the linear estimate of the tilt angle would be
\begin{equation}
\arctan\frac{0.2829\ \text{nm}}{4.786\ \text{nm}}\approx3.4^\circ .
\end{equation}
The interface then cuts the tilted film planes obliquely, so their spacing measured along the interface grows by a fraction $1/\cos3.4^\circ-1\approx0.17\%$. This second-order effect adds to the misfit of 4.18\% and lowers the required spacing by about 4\%. Solving for tilt and spacing together gives $3.5^\circ$ and 4.4\% for one tilting array. The shift is about 5\% if both arrays tilt the film, and larger still if the screw parts also add up to a twist. The spacing of 4.8 nm for a film without tilt, twist or in-plane shear therefore assumes that the normal and screw components average to zero within each array.

\subsection{Mixed arrays and partial relaxation}

Suppose a fraction $p$ of the lines is edge and the rest are 60-degree. Then $M$ lines end $2pM+(1-p)M=(1+p)M$ planes. One surplus plane occurs per length $S_{60}$, so the $M$ lines occupy a length $(1+p)MS_{60}$ and their mean spacing is
\begin{equation}
\bar S=(1+p)\,S_{60}.
\end{equation}
The limits $p=0$ and $p=1$ return $S_{60}$ and $S_{90}$. For $p=0.9$ it gives $1.9\times4.786\approx9.1$ nm.

If the film is only partly relaxed, its in-plane lattice parameter is $a_\parallel=a_s+R(a_f-a_s)$, with $R=1$ for full relaxation. The plane count is unchanged except that $a_f$ becomes $a_\parallel$. Since $a_\parallel-a_s=R(a_f-a_s)$,
\begin{equation}
S(R)=\frac{m\,a_sa_\parallel}{2\sqrt2\,R\,(a_f-a_s)} .
\end{equation}
At $R=0.95$ the spacings are 10.06 nm and 5.03 nm, about 5\% above the fully relaxed values. As $R\to0$ the spacing diverges, because a film that matches silicon plane for plane needs no misfit dislocations.

\subsection{Cooling from the growth temperature}

The exercise assumes full relaxation at room temperature. Suppose instead that the film relaxes fully at 873 K and the network is then frozen while everything cools to 293 K. Take rough mean expansion coefficients $\alpha_s=3.7\times10^{-6}$ and $\alpha_f=6.8\times10^{-6}$ K$^{-1}$, and let $\Delta T=580$ K. A frozen network keeps the number of Si and Ge planes between lines, and hence the ratio of the in-plane lattice parameters. After cooling,
\begin{equation}
\frac{a_\parallel}{a_s}=\frac{a_f(1+\alpha_f\Delta T)}{a_s(1+\alpha_s\Delta T)} .
\end{equation}
The strain of the film relative to relaxed Ge is then
\begin{equation}
\frac{a_\parallel}{a_f}-1=\frac{1+\alpha_f\Delta T}{1+\alpha_s\Delta T}-1
\approx(\alpha_f-\alpha_s)\Delta T\approx0.18\% .
\end{equation}
It is positive: the Ge would like to shrink more than the thick Si wafer allows, so it is left in tension. The spacings become about 9.2 nm and 4.6 nm, roughly 4\% below the ideal ones. The last digits depend on the rough coefficients: a mean $\alpha_f$ near $7.1\times10^{-6}$ K$^{-1}$, which temperature-dependent fits for Ge can give over this range, yields about 0.20\% and 9.1 nm. A strain of 0.18\% has this much effect because it adds to a misfit of 4.18\%, and $0.18/4.18\approx4\%$. The agreement with your 9.2 nm is a coincidence: your error came from pairing the silicon vector with a misfit defined relative to silicon, not from cooling.

\subsection{What this means for a real film}

Relaxed Ge layers on Si are used, for example, in infrared photodetectors. When grown at several hundred degrees Celsius, they can end up with a tensile strain of very roughly 0.2\% at room temperature, so the cooling estimate is in the right range. For such a layer, if it is of the order of a micrometre thick, full relaxation at room temperature is the assumption that fails, and it moves the spacing by roughly 4 to 5\%. A film only tens of nanometres thick keeps a residual compression even in equilibrium, because the last dislocations cost more energy than they release. That compression can be as large as the thermal strain and widens the spacing. Mixing of Si into the film also widens the spacing, because it reduces the misfit. If the lattice parameter varies linearly with composition, a relaxed film with 5\% Si has the same $a_\parallel$ as the case $R=0.95$, and an edge spacing of 10.06 nm. Real SiGe lies slightly below the linear law, which raises this to about 10.12 nm. These shifts are small beside the factor of two between the dislocation types. A mean spacing between 4.8 and 9.6 nm can indicate a mixed array, but only if the relaxation and composition are known.

The total line length is affected by the same factor. Two arrays contain a length $2/S$ per unit area of interface, which is $2.1\times10^6$ cm/cm$^2$ for edge lines and $4.2\times10^6$ cm/cm$^2$ for 60-degree lines at full relaxation.

\section*{Numbers as computed}
\begin{verbatim}
Si lattice parameter: 0.5431 nm
Ge lattice parameter (rough input): 0.5658 nm
Misfit f relative to Si: 4.179 %
Burgers vector length in Ge: 0.4001 nm
Burgers vector length in Si: 0.3840 nm
Edge line, relieving component: 0.4001 nm
60-degree line, relieving component: 0.2000 nm
60-degree line, normal component: 0.2829 nm
60-degree line, screw component: 0.2000 nm
(220) plane spacing in Si: 0.1920 nm
(220) plane spacing in Ge: 0.2000 nm
Edge spacing, formula: 9.573 nm
Edge spacing, plane matching: 9.573 nm
60-degree spacing, formula: 4.786 nm
60-degree spacing, plane matching: 4.786 nm
Si repeats per edge spacing: 24.93
Ge repeats per edge spacing: 23.93
Edge spacing if Si Burgers vector is paired with f: 9.189 nm
Strain jump from summed edge fields: 4.179 %
Strain jump from summed 60-degree fields: 4.179 %
Line length per area, two edge arrays: 2.089e+06 cm/cm2
Line length per area, two 60-degree arrays: 4.178e+06 cm/cm2
Tilt if all normal components agree: 3.38 degrees
Mean spacing with 90 % edge, 10 % 60-degree: 9.094 nm
Relaxation in partial case: 95 %
Partial case, edge spacing: 10.057 nm
Partial case, 60-degree spacing: 5.028 nm
Growth temperature: 873 K
Room temperature: 293 K
Mean expansion coefficient Si (rough input): 3.7e-06 1/K
Mean expansion coefficient Ge (rough input): 6.8e-06 1/K
Network fixed at growth, edge spacing after cooling: 9.180 nm
Network fixed at growth, 60-degree spacing after cooling: 4.590 nm
Tensile strain of the cooled Ge film: 0.179 %
\end{verbatim}
